# Interchanging the wave-number integrals in the one-dimensional RKKY range function: a numerical check

```python
"""Range function of the RKKY coupling in a one-dimensional free electron gas.

Result under test (Hartree atomic units, zero temperature):
    E(R) = -(J^2 / 2 pi) F(R) S1.S2,   F(R) = pi/2 - Si(2 kF R)
kF: Fermi wave number; R: distance of two classical unit spins S1, S2;
J: strength of the contact coupling J s.S delta(x), s = sigma/2.
D = pi F is the double integral of cos(kR) cos(pR) / (p^2 - k^2) over
occupied k and empty p. Letting p run over all values, with the p integral
done first as a principal value, gives -pi Si(2 kF R) instead.
"""
import numpy as np
from scipy import constants, integrate, optimize, special

quad = integrate.quad
pi = np.pi
kF = 0.5          # 1/bohr
J = 0.02          # hartree bohr
nodes, weights = np.polynomial.legendre.leggauss(80)


def Si(x):
    return special.sici(x)[0]


def F_true(R):
    return pi / 2 - Si(2 * kF * R)


def box_integral(k, K, R):
    """Principal value of the integral of cos(pR)/(p^2-k^2), -K < p < K.

    The value at p = k is subtracted; the rest is smooth and even in p."""
    p = 0.5 * K * (nodes + 1)
    smooth = (-0.5 * R**2 * np.sinc((p + k) * R / (2 * pi))
              * np.sinc((p - k) * R / (2 * pi)))
    pole = np.cos(k * R) / k * np.log(abs((K - k) / (K + k)))
    return K * np.sum(weights * smooth) + pole


def tail_integral(k, K, R):
    """Integral of cos(pR)/(p^2-k^2) over |p| > K, for K > k."""
    return 2 * quad(lambda p: 1 / (p * p - k * k), K, np.inf,
                    weight='cos', wvar=R)[0]


def occupied_pairs(K, R):
    """Both wave numbers inside the box K, p integrated first."""
    return 2 * quad(lambda k: np.cos(k * R) * box_integral(k, K, R),
                    0, K, epsabs=1e-8, limit=200)[0]


def blocked_empty_first(R):
    def inner(k):
        near = box_integral(k, 2 * kF, R) - box_integral(k, kF, R)
        return near + tail_integral(k, 2 * kF, R)
    return 2 * quad(lambda k: np.cos(k * R) * inner(k), 0, kF,
                    epsabs=1e-6, epsrel=1e-6, limit=100)[0]


def blocked_occupied_first(R):
    def inner(p):
        return -box_integral(p, kF, R)
    near = quad(lambda p: np.cos(p * R) * inner(p), kF, 2 * kF,
                epsabs=1e-8, limit=200)[0]
    far = quad(inner, 2 * kF, np.inf, weight='cos', wvar=R)[0]
    return 2 * (near + far)


def response(q):
    return np.log(abs((q + 2 * kF) / (q - 2 * kF))) / q


def fixed_q_route(R):
    def f(q):
        return np.cos(q * R) * response(q)
    near = (quad(f, 0, 2 * kF, limit=200)[0]
            + quad(f, 2 * kF, 4 * kF, limit=200)[0])
    far = quad(response, 4 * kF, np.inf, weight='cos', wvar=R)[0]
    return near + far


# Inner principal values, checked by an independent Cauchy-weight rule
k_test, R_test = 0.3, 2 * pi
cauchy = 2 * quad(lambda p: np.cos(p * R_test) / (p + k_test), 0, 2 * kF,
                  weight='cauchy', wvar=k_test)[0]
assert abs(cauchy - box_integral(k_test, 2 * kF, R_test)) < 1e-7
inner_all = cauchy + tail_integral(k_test, 2 * kF, R_test)
inner_formula = -pi * np.sin(k_test * R_test) / k_test
assert abs(inner_all - inner_formula) < 1e-6

# At fixed q = p - k: full occupied range, then occupied-occupied pairs only
q_test = 0.4
lind = quad(lambda k: 1 / (2 * q_test), -kF, kF,
            weight='cauchy', wvar=-q_test / 2)[0]
assert abs(lind - response(q_test) / 2) < 1e-8
pairs_q = quad(lambda k: 1 / (2 * q_test), -kF, kF - q_test,
               weight='cauchy', wvar=-q_test / 2)[0]
assert abs(pairs_q) < 1e-8

print(f"kF = {kF} 1/bohr, J = {J} hartree bohr, J/(2 kF) = {J/2/kF:.3f}")
print(f"inner integral over all p at k={k_test} 1/bohr, R={R_test:.4f} bohr:")
print(f"  quadrature {inner_all:.5f}, formula {inner_formula:.5f} bohr")

# Double integrals by several routes
print("Double integral D (dimensionless):")
print(" R/bohr  empty 1st  occ. 1st   fixed q   pi*F     naive")
for R in (1.0, pi, 2 * pi):
    d1, d2, d3 = blocked_empty_first(R), blocked_occupied_first(R), fixed_q_route(R)
    naive = 2 * quad(lambda k: np.cos(k * R)
                     * (box_integral(k, 2 * kF, R) + tail_integral(k, 2 * kF, R)),
                     0, kF, epsabs=1e-6, epsrel=1e-6)[0]
    for d in (d1, d2, d3):
        assert abs(d - pi * F_true(R)) < 2e-5
    assert abs(naive + pi * Si(2 * kF * R)) < 2e-5
    print(f"{R:7.4f} {d1:9.5f} {d2:9.5f} {d3:9.5f} {pi*F_true(R):9.5f} {naive:9.5f}")

# Occupied pairs: a constant for every box and every distance
print("Occupied pairs, p integrated first (dimensionless):")
for K, R in ((kF, 0.0), (kF, 1.0), (kF, 2 * pi), (1e-3 * kF, 2 * pi)):
    pairs = occupied_pairs(K, R)
    assert abs(pairs + pi**2 / 2) < 1e-5
    print(f"  box K = {K:.4f} 1/bohr, R = {R:.4f} bohr: {pairs:.5f}")
print(f"  -pi^2/2 = {-pi**2/2:.5f}")

# Contour in the complex wave-number plane
R = 2 * pi
contour = quad(lambda s: (1j * np.exp(2j * (kF + 1j * s) * R)
                          / (kF + 1j * s)).imag, 0, np.inf)[0]
assert abs(contour - F_true(R)) < 1e-7
radius = 1e-6
# path k = radius*exp(i*angle), angle from pi/2 down to 0, dk/k = i d(angle)
arc = -quad(lambda a: (1j * np.exp(2j * radius * np.exp(1j * a) * R)).imag,
            pi / 2, 0)[0]
axis = -quad(lambda k: np.sin(2 * k * R) / k, 0, kF)[0]
assert abs(arc + axis - contour) < 1e-4   # finite arc radius
print(f"Contour at R = {R:.4f} bohr: F = {contour:.5f}")
print(f"  real axis {axis:.5f}, quarter circle {arc:.5f}")

# Diagonalization of a ring with two delta scatterers, fixed electron number
n_shell, n_cut = 60, 484
dk = kF / (n_shell + 0.5)
L = 2 * pi / dk
k_ring = dk * np.arange(-n_cut, n_cut + 1)
q_ring = k_ring[:, None] - k_ring[None, :]


def ring_energy(v1, v2, R):
    """Energy of one spin species in the potentials v1 and v2."""
    H = (v1 * np.exp(0.5j * q_ring * R) + v2 * np.exp(-0.5j * q_ring * R)) / L
    if v1 == v2:
        H = H.real.copy()
    H[np.diag_indices_from(H)] += k_ring**2 / 2
    return np.linalg.eigvalsh(H)[:2 * n_shell + 1].sum()


print(f"Ring: L = {L:.2f} bohr, {2*n_shell+1} electrons per spin,"
      f" {len(k_ring)} plane waves")
print(f"  non-oscillating part of finite-size correction 1/(kF L) = {1/(kF*L):.5f}")
v = J / 2
for R in (pi, 2 * pi):
    split = (ring_energy(v, v, R) + ring_energy(-v, -v, R)
             - 2 * ring_energy(v, -v, R))
    F_ring = -pi * split / J**2 + 1 / (kF * L)
    # The full order-1/L correction is (1 + cos(2 kF R))/(kF L); only its
    # non-oscillating part is added to F_ring. The allowance covers the
    # omitted cos(2 kF R)/(kF L), the plane-wave cutoff and higher orders in J.
    assert abs(F_ring - F_true(R)) < 4e-3
    print(f"  R = {R:.4f} bohr: E(par)-E(anti) = {split*1e6:.3f} microhartree")
    print(f"    F from ring {F_ring:.4f}, F formula {F_true(R):.4f},"
          f" naive {-Si(2*kF*R):.4f}")

# Worked example
scale = J**2 / (2 * pi)
to_meV = constants.physical_constants['Hartree energy in eV'][0] * 1e3
print(f"J^2/(2 pi) = {scale*1e6:.3f} microhartree = {scale*to_meV:.4f} meV")
print("Coupling energy of parallel spins in microhartree:")
print(" R/bohr   2kF R      F        true      naive")
for R in (1.0, pi, 2 * pi, 20.0, 40.0):
    print(f"{R:7.4f} {2*kF*R:8.4f} {F_true(R):9.5f}"
          f" {-scale*F_true(R)*1e6:9.3f} {scale*Si(2*kF*R)*1e6:9.3f}")
print(f"naive limit at large R = {J**2/4*1e6:.3f} microhartree")
x_zero = optimize.brentq(lambda x: pi / 2 - Si(x), 1, 3)
print(f"first sign change: 2kF R = {x_zero:.4f}, R = {x_zero/(2*kF):.4f} bohr")
x = 40.0
asym = np.cos(x) / x + np.sin(x) / x**2
assert abs(asym - F_true(x / (2 * kF))) < 2.5 / x**3
print(f"at 2kF R = {x:.0f}: F = {F_true(x/(2*kF)):.6f}, asymptotic {asym:.6f}")
print("OK")
```

It prints:

```
kF = 0.5 1/bohr, J = 0.02 hartree bohr, J/(2 kF) = 0.020
inner integral over all p at k=0.3 1/bohr, R=6.2832 bohr:
  quadrature -9.95944, formula -9.95944 bohr
Double integral D (dimensionless):
 R/bohr  empty 1st  occ. 1st   fixed q   pi*F     naive
 1.0000   1.96259   1.96259   1.96259   1.96259  -2.97221
 3.1416  -0.88323  -0.88323  -0.88323  -0.88323  -5.81803
 6.2832   0.47955   0.47955   0.47955   0.47955  -4.45525
Occupied pairs, p integrated first (dimensionless):
  box K = 0.5000 1/bohr, R = 0.0000 bohr: -4.93480
  box K = 0.5000 1/bohr, R = 1.0000 bohr: -4.93480
  box K = 0.5000 1/bohr, R = 6.2832 bohr: -4.93480
  box K = 0.0005 1/bohr, R = 6.2832 bohr: -4.93480
  -pi^2/2 = -4.93480
Contour at R = 6.2832 bohr: F = 0.15264
  real axis -1.41815, quarter circle 1.57078
Ring: L = 760.27 bohr, 121 electrons per spin, 969 plane waves
  non-oscillating part of finite-size correction 1/(kF L) = 0.00263
  R = 3.1416 bohr: E(par)-E(anti) = 35.921 microhartree
    F from ring -0.2795, F formula -0.2811, naive -1.8519
  R = 6.2832 bohr: E(par)-E(anti) = -18.762 microhartree
    F from ring 0.1500, F formula 0.1526, naive -1.4182
J^2/(2 pi) = 63.662 microhartree = 1.7323 meV
Coupling energy of parallel spins in microhartree:
 R/bohr   2kF R      F        true      naive
 1.0000   1.0000   0.62471   -39.770    60.230
 3.1416   3.1416  -0.28114    17.898   117.898
 6.2832   6.2832   0.15264    -9.718    90.282
20.0000  20.0000   0.02255    -1.436    98.564
40.0000  40.0000  -0.01619     1.031   101.031
naive limit at large R = 100.000 microhartree
first sign change: 2kF R = 1.9264, R = 1.9264 bohr
at 2kF R = 40: F = -0.016189, asymptotic -0.016208
OK
```
